\section*{Optimum aperture and minimum specific resistance of a vertical cell}

\textbf{Problem.} A CAVET (current-aperture vertical electron transistor) is built from parallel stripe cells. In each cell a two-dimensional electron gas (2DEG) at an AlGaN/GaN interface carries current from two source edges, over a current-blocking layer, to a central aperture, through which the current passes vertically. Find the aperture width that minimises the specific resistance of the 2DEG and aperture together, and find that minimum. Then determine how the result changes when the voltage drop along the 2DEG above the aperture is included.

\subsection*{Premises and conventions}

The specific resistance $R$ is resistance times cell area. The stripes have length $Z$, and end effects are left out. All conduction is ohmic, at fixed gate bias.

\begin{enumerate}
\item One period contains, from left to right, half a source contact of width $b/2$, a 2DEG run of length $\ell$ over the blocking layer, the aperture of width $w$, a second run $\ell$, and a second half contact $b/2$. The pitch is therefore $w+s$ with $s=2\ell+b$. The lengths $\ell$ and $b$ stay fixed while $w$ varies.
\item The blocking layer carries no current. It depletes a strip of width $w_0/2$ along each side of the aperture, with $w_0$ independent of $w$. Vertical current flows in the remaining width $u=w-w_0>0$.
\item The 2DEG has uniform sheet resistance $R_s$. It also conducts above the depleted strips, so each lateral path has length $L=\ell+w_0/2$.
\item The conducting part of the aperture has uniform resistivity $\rho$ and depth $d$. Current in it is vertical, and its bottom plane is an equipotential.
\item The 2DEG above the conducting part of the aperture is an equipotential. Part (d) removes this premise.
\item Contact resistance, spreading below the aperture, the drift layer and the substrate are not included in $R$.
\end{enumerate}

\subsection*{(a) Specific resistance of the cell}

Each lateral path has length $L$ and cross-stripe extent $Z$, hence resistance $R_sL/Z$. The two paths join the same source potential to the same aperture potential, so they are in parallel:
\begin{equation}
\frac{1}{2}\,\frac{R_sL}{Z}=\frac{r}{Z},\qquad r=\frac{R_sL}{2}.
\label{eq:r}
\end{equation}
The quantity $r$ is a resistance times a length. The conducting aperture has depth $d$ and cross-section $uZ$, so its resistance is $\rho d/(uZ)$. The full current of both paths passes through it, which puts it in series with (\ref{eq:r}). Multiplying the sum by the cell area $(w+s)Z$ gives
\begin{equation}
R(w)=(w+s)\left[r+\frac{\rho d}{w-w_0}\right].
\label{eq:R}
\end{equation}

\subsection*{(b) Minimisation}

Define $a=s+w_0$ and $k=\rho d$. Since $w+s=u+a$, expansion of (\ref{eq:R}) gives
\begin{equation}
R=(u+a)\left(r+\frac{k}{u}\right)=ar+k+ru+\frac{ak}{u}.
\label{eq:expanded}
\end{equation}
The first two terms do not depend on $u$. Completing the square in the other two gives
\begin{equation}
ru+\frac{ak}{u}=\left(\sqrt{ru}-\sqrt{\frac{ak}{u}}\right)^2+2\sqrt{akr}.
\label{eq:square}
\end{equation}
The square is non-negative and vanishes for $u>0$ at the single point where $ru=ak/u$. This point is therefore the unique global minimum:
\begin{equation}
u^*=w^*-w_0=\sqrt{\frac{(s+w_0)\rho d}{r}}.
\label{eq:ustar}
\end{equation}
At this point (\ref{eq:expanded}) becomes $ar+k+2\sqrt{akr}$, which is a perfect square:
\begin{equation}
R_{\min}=\left[\sqrt{(s+w_0)\,r}+\sqrt{\rho d}\,\right]^2.
\label{eq:Rmin}
\end{equation}

\subsection*{(c) Cost of a wrong aperture}

From (\ref{eq:ustar}), $ak=ru^{*2}$ and $\sqrt{akr}=ru^*$. Subtracting (\ref{eq:Rmin}) from (\ref{eq:expanded}) then gives
\begin{equation}
R-R_{\min}=ru+\frac{ru^{*2}}{u}-2ru^*=\frac{r(u-u^*)^2}{u}.
\label{eq:excess}
\end{equation}
Setting $u=2u^*$ or $u=u^*/2$ gives the same excess, $ru^*/2$. Doubling and halving the conducting width thus cost equally much.

\subsection*{(d) Voltage drop in the 2DEG above the aperture}

Now drop premise 5 and keep the others. Let $x$ be the lateral distance from the aperture centre and $V(x)$ the 2DEG potential relative to the bottom plane. Because conduction is linear, the resistance does not depend on polarity, and current may be taken as flowing inward. The inward sheet current per unit stripe length is $J=V'/R_s$ for $x>0$. The vertical current density is $V/(\rho d)$. By symmetry $J(0)=0$, and current conservation requires $J'=V/(\rho d)$. Hence
\begin{equation}
V''=\frac{V}{\lambda^2},\qquad \lambda=\sqrt{\frac{\rho d}{R_s}},\qquad
V(x)=V_e\,\frac{\cosh(x/\lambda)}{\cosh(u/2\lambda)},
\label{eq:line}
\end{equation}
where $V_e$ is the potential at the two edges $x=\pm u/2$. The total current per unit stripe length is $2J(u/2)=2V_e\tanh(u/2\lambda)/(R_s\lambda)$. Dividing $V_e$ by it gives the aperture resistance times $Z$:
\begin{equation}
\frac{R_s\lambda}{2}\coth\frac{u}{2\lambda}
=\frac{\rho d}{u}\,\xi\coth\xi,\qquad \xi=\frac{u}{2\lambda}.
\label{eq:coth}
\end{equation}
The second form uses $R_s\lambda^2=\rho d$. The specific resistance is now
\begin{equation}
R_{\mathrm{d}}(u)=(u+a)\left[r+\frac{\rho d}{u}\,\xi\coth\xi\right].
\label{eq:Rd}
\end{equation}
For $\xi>0$ one has $\tanh\xi<\xi$, because both sides vanish at zero and the derivative of $\tanh\xi$ is below 1. Therefore $\xi\coth\xi>1$ and $R_{\mathrm{d}}(u)>R(u)\ge R_{\min}$. The continuous function $R_{\mathrm{d}}$ diverges for $u\to0$ and for $u\to\infty$, so it has a minimum, and
\begin{equation}
R_{\min}<\min_u R_{\mathrm{d}}(u)\le R_{\mathrm{d}}(u^*).
\label{eq:bracket}
\end{equation}
Equation (\ref{eq:Rmin}) is thus the minimum under premise 5 and a lower bound without it.

The correction at $u^*$ follows from the geometry. Inserting $r=R_sL/2$ in (\ref{eq:ustar}) gives $u^{*2}=2a\lambda^2/L$. Since $a=2\ell+b+w_0=2L+b$,
\begin{equation}
\xi^*=\frac{u^*}{2\lambda}=\sqrt{\frac{a}{2L}}=\sqrt{1+\frac{b}{2L}}>1.
\label{eq:xistar}
\end{equation}
The function $\xi\coth\xi$ increases for $\xi>0$, because its derivative is $(\sinh2\xi-2\xi)/(2\sinh^2\xi)>0$. At $u^*$ the aperture term therefore exceeds its equipotential value by a factor larger than $\coth1$, whatever the values of $R_s$, $\rho$ and $d$.

\subsection*{(e) Numerical illustration}

Consider a model AlGaN/GaN CAVET with the following parameters, all of them assumed:

\begin{center}
\begin{tabular}{ll}
2DEG sheet resistance $R_s$ & 400 $\Omega$ per square\\
2DEG run over the blocking layer $\ell$ & 2 $\mu$m\\
source contact width $b$ & 4 $\mu$m\\
total depleted width $w_0$ & 0.4 $\mu$m\\
aperture resistivity $\rho$ & 0.08 $\Omega\,$cm\\
aperture depth $d$ & 0.5 $\mu$m
\end{tabular}
\end{center}

The geometry gives $s=8.00\ \mu$m, $a=8.40\ \mu$m and $L=2.20\ \mu$m. Equation (\ref{eq:r}) gives $r=0.440\ \Omega\,$mm, and the aperture product is $\rho d=0.00400\ \mathrm{m}\Omega\,\mathrm{cm}^2$.

From (\ref{eq:ustar}), the optimum conducting width is $u^*=2.76\ \mu$m. The aperture to be drawn is wider by $w_0$:
\begin{equation}
w^*=3.16\ \mu\mathrm{m},\qquad
R_{\min}=0.0653\ \mathrm{m}\Omega\,\mathrm{cm}^2.
\end{equation}
By (\ref{eq:excess}), doubling or halving $u^*$ would raise $R$ by 9.3\%.

With the voltage drop above the aperture included, $\lambda=1.00\ \mu$m and $\xi^*=1.38$. Keeping $u=u^*$, equation (\ref{eq:Rd}) gives $R_{\mathrm{d}}(u^*)=0.0745\ \mathrm{m}\Omega\,\mathrm{cm}^2$. Numerical minimisation of (\ref{eq:Rd}) places its optimum at $u=2.06\ \mu$m, that is, at an aperture width $w=2.46\ \mu$m, with
\begin{equation}
\min_u R_{\mathrm{d}}=0.0731\ \mathrm{m}\Omega\,\mathrm{cm}^2,
\end{equation}
which lies within the bounds (\ref{eq:bracket}).